# Thermal recovery of a silicon-carbide transistor at 300 K and 450 K

## Question

I am working on threshold-voltage instability in 4H-SiC MOSFETs. After a positive gate stress, electrons are trapped at or near the oxide interface, and the threshold voltage recovers as they leave. An exercise says:

> Assuming first-order thermal emission with a common attempt time of $10^{-13}$ s, show that recovery reached in 10000 s at 300 K takes about 22 ms at 450 K.

I wrote the ratio of the two emission times as an exponential of the barrier, but no barrier is given. I also don't know what "recovery reached" means, because an exponential decay never finishes. Does the answer depend on the fraction recovered? And if real traps have a spread of barriers, or sit inside the oxide, does the 22 ms survive?

## Answer

The missing barrier is contained in the data: an attempt time together with one measured time at one temperature fixes it. The meaning of "reached" does matter: weakly for end points between half and 99 % recovery, more strongly if only a small fraction is recovered. The attempt time matters more.

### The rate law and the meaning of "reached"

I use atomic units in the algebra ($\hbar=m_e=e=1$), with $k$ the Boltzmann constant in hartree per kelvin. Numerical energies are in eV.

Let $f(t)$ be the fraction of the trapped charge still present. First-order emission means that each trapped electron has the same probability per unit time of leaving, whatever the others do. If emptied traps are not refilled,

$$
\frac{df}{dt}=-\frac{f}{\tau(T)},\qquad \tau(T)=\tau_0\,e^{E/kT}.
$$

Here $E$ is the emission barrier and $\tau_0$ the attempt time. Both are taken to be the same at the two temperatures. At constant temperature, with $f(0)=1$, the solution is $f=e^{-t/\tau}$.

I take "recovery reached" to mean $t=\tau$, when $1/e$ of the charge is left. This convention gives the quoted 22 ms.

### Eliminating the barrier

Let $t_1$ be the recovery time at $T_1=300$ K and $t_2$ the one at $T_2=450$ K. The cold measurement says $t_1=\tau_0e^{E/kT_1}$. Dividing by $\tau_0$ and taking the logarithm gives

$$
E=kT_1\ln\frac{t_1}{\tau_0}.
$$

At the higher temperature, $\ln(t_2/\tau_0)=E/kT_2$. Inserting $E$ cancels $k$:

$$
\ln\frac{t_2}{\tau_0}=\frac{T_1}{T_2}\ln\frac{t_1}{\tau_0}
\quad\Longrightarrow\quad
t_2=\tau_0\left(\frac{t_1}{\tau_0}\right)^{r},\qquad r=\frac{T_1}{T_2}.
$$

Now $t_1/\tau_0=10^4/10^{-13}=10^{17}$ and $r=2/3$, so

$$
t_2=10^{-13}\times10^{34/3}\ \text{s}=10^{-5/3}\ \text{s}=0.02154\ \text{s}.
$$

This is 21.54 ms, or about 22 ms, as required.

The barrier is not needed for this result, but it is useful to know:

$$
E=0.025852\ \text{eV}\times39.1439=1.012\ \text{eV},
$$

or 0.03719 hartree. The same barrier gives emission times of about 37 s at 350 K and 0.56 s at 400 K.

Two limits check the formula. For $T_2=T_1$ it returns $t_1$. For $T_2\to\infty$ it tends to $\tau_0$, because the barrier then no longer slows the emission. The second is a limit of the formula, not a condition a transistor could reach.

### If you choose another recovered fraction

Suppose that recovery is called complete when a fraction $f$ is left, with the same $f$ at both temperatures. Define $x=-\ln f$. Then $t=x\tau$, and the cold measurement gives $\tau(T_1)=t_1/x$ instead of $t_1$. The mapping derived above applies to the emission times $\tau$, so

$$
t_2=x\,\tau_0\left(\frac{t_1}{x\tau_0}\right)^r
=x^{1-r}\,\tau_0\left(\frac{t_1}{\tau_0}\right)^r.
$$

For 90 % recovery, $f=0.1$ and $x=2.303$. Since $1-r=1/3$, the time is multiplied by $2.303^{1/3}=1.321$, which gives 28.45 ms. The change is modest because a different end point also changes the barrier inferred from the cold run, and this offsets most of the factor $x$. For small recoveries the factor $x^{1/3}$ is no longer close to 1: 10 % recovery ($x=0.105$) gives 10.2 ms, and 1 % recovery gives 4.6 ms.

### If the barriers are spread

Take a constant density $g$ of filled traps per unit barrier energy, from zero up to an energy $E_m$ well above the barriers that empty during the experiment. The charge recovered after time $t$ is

$$
Q(t,T)=g\int_0^{E_m}\left(1-e^{-t/\tau(E)}\right)dE.
$$

Substitute $u=t/\tau(E)=Xe^{-E/kT}$, where $X=t/\tau_0$. Then $dE=-kT\,du/u$. The minus sign reverses the limits, and

$$
Q=gkT\int_{u_m}^{X}\frac{1-e^{-u}}{u}\,du,\qquad u_m=Xe^{-E_m/kT}.
$$

The integrand does not exceed 1, so replacing the lower limit by zero changes the integral by at most $u_m$, which is negligible for large $E_m$. Splitting the remaining integral at $u=1$ gives

$$
\int_0^X\frac{1-e^{-u}}{u}du
=\ln X+\left[\int_0^1\frac{1-e^{-u}}{u}du-\int_1^\infty\frac{e^{-u}}{u}du\right]+\int_X^\infty\frac{e^{-u}}{u}du .
$$

Integrate both terms in the bracket by parts, using $1/u=d(\ln u)/du$. The boundary terms vanish, and the bracket becomes

$$
-\int_0^\infty e^{-u}\ln u\,du=\gamma,
$$

where $\gamma=0.5772$ is Euler's constant. The last integral is smaller than $e^{-X}/X$ and can be dropped, since $X$ is enormous here. Thus

$$
Q\simeq gkT\left(\ln\frac{t}{\tau_0}+\gamma\right).
$$

In this model recovery is logarithmic in time, although each trap decays exponentially. Now require equal recovered charge in the two runs, starting from the same trap filling:

$$
T_2\left(\ln\frac{t_2}{\tau_0}+\gamma\right)=T_1\left(\ln\frac{t_1}{\tau_0}+\gamma\right).
$$

Dividing by $T_2$ and moving $\gamma$ to the right gives

$$
\ln\frac{t_2}{\tau_0}=r\ln\frac{t_1}{\tau_0}-(1-r)\gamma .
$$

The single-barrier result is therefore multiplied by $e^{-\gamma(1-r)}=e^{-0.1924}=0.825$, which gives 17.77 ms.

A Gaussian spread centred on 1.012 eV, with a standard deviation of 0.10 eV, has to be summed numerically. After 10000 s at 300 K, 55.4 % of its charge has recovered. The same fraction is reached at 450 K after 18.63 ms. For these two distributions, then, the spread changes the answer by less than 20 %, provided all traps share the same $\tau_0$. This is not a general bound. If most barriers lie above 1.012 eV, so that only the low tail empties, the change is larger: the same Gaussian centred on 1.2 eV recovers 5 % in the cold run and reaches that fraction at 450 K after about 13 ms.

### Why the attempt time matters more

Write the main result as

$$
t_2=\tau_0^{\,1-r}\,t_1^{\,r}.
$$

With the cold time held fixed, $t_2$ varies as the cube root of $\tau_0$. This is a weak power, but $\tau_0$ can vary by many decades.

Consider a trap at depth $d$ inside the oxide. Suppose that its electron is first thermally excited to the energy of the SiC conduction-band edge and then tunnels to the channel. Under a flat oxide barrier of height $B$ above that energy, the wave function obeys $\psi''=2mB\psi$, where $m$ is the tunnelling mass. The decaying solution is $e^{-\kappa d}$ with

$$
\kappa=\sqrt{2mB}.
$$

The probability carries the square, $e^{-2\kappa d}$, so the attempt time becomes $\tau_0e^{2\kappa d}$, apart from a prefactor that I leave out.

Rough values for the SiC/SiO$_2$ interface are $B=2.7$ eV and $m=0.42$ electron masses. They give $\kappa=5.456$ nm$^{-1}$. Holding $t_1=10000$ s fixed:

- **Depth 0.5 nm:** the attempt time is multiplied by $e^{5.456}=234$. The recovery time at 450 K becomes $21.54\times234^{1/3}$ ms, or about 133 ms. The inferred barrier falls to 0.871 eV.
- **Depth 1.0 nm:** the attempt time is multiplied by $5.48\times10^4$. The recovery time becomes about 820 ms, and the inferred barrier is 0.730 eV.

A slower attempt needs a lower barrier to produce the same 10000 s at 300 K. A lower barrier gains less from heating, so the hot recovery takes longer. This does not contradict the exercise, which fixes $\tau_0$ at $10^{-13}$ s. It shows how much rests on that assumption.

### Changes between the cold and the hot run

**Attempt time.** For emission into a parabolic band with a constant capture cross-section, the rate prefactor is proportional to the thermal velocity times the effective density of states. These vary as $T^{1/2}$ and $T^{3/2}$, so $\tau_0\propto T^{-2}$. If $\tau_0=10^{-13}$ s at 300 K, it is smaller by $(300/450)^2=4/9$ at 450 K, and $t_2$ falls to 9.58 ms.

**Barrier.** If $E$ changes by $\delta$ between the runs, $t_2$ is multiplied by $e^{\delta/kT_2}$. The SiC gap narrows on heating by roughly $3\times10^{-4}$ eV/K, or 0.045 eV over 150 K. If the barrier took up all of this, with $\tau_0$ held constant, the factor would be $e^{-0.045/0.038778}=0.313$ and the time 6.75 ms. The slope is only a rough figure: a narrowing of 0.039 eV, as common Varshni fits give for this range, leads to about 8 ms instead. How much of the narrowing the barrier really takes up depends on the trap.

**Oxide field.** A field that shifts the barrier equally in both runs does not affect the mapping, because $E$ is eliminated. A difference of 0.1 MV/cm between the runs shifts a trap 1 nm deep by 0.010 eV relative to the channel. That changes the hot time by a factor of 1.29, up or down according to the sign.

**Recapture.** If the Fermi level lay at the trap level, capture and emission would balance, leaving aside the trap's degeneracy factor. In a non-degenerate channel the capture rate is proportional to the electron density, which falls exponentially as the Fermi level is lowered. For a Fermi level 1.6 eV below the conduction band, and a trap depth equal to the barrier, the ratio of capture to emission at 450 K is

$$
e^{-(1.6-1.012)/0.038778}\approx2.6\times10^{-7}.
$$

Recapture is then negligible. This requires a depleted channel during recovery and would fail if the gate kept the channel populated. The surface must also be free of holes. With equal capture coefficients for both carriers, hole capture overtakes electron emission once the Fermi level is closer to the valence band than the trap is to the conduction band, about 1.0 eV here. Under a negative gate bias that accumulates holes, recombination can empty the traps, and the emission law above no longer sets the recovery time.

### Can you measure 22 ms?

At fixed $E$ and $\tau_0$, differentiating $\ln t_2=\ln\tau_0+E/kT_2$ gives

$$
\frac{d\ln t_2}{dT_2}=-\frac{E}{kT_2^2}=-0.058\ \text{K}^{-1}.
$$

The time changes by about 6 % per kelvin. A device that is really at 445 K recovers in 28.89 ms, about 34 % longer than at 450 K.

If the device is stressed cold and then heated while it is already recovering, the heating ramp is a more serious problem. With a changing temperature the rate equation gives $f=\exp[-\int dt/\tau(T(t))]$. The ramp therefore causes as much emission as a time

$$
t_{\rm eq}=\int\frac{\tau(T_2)}{\tau(T(t))}\,dt
$$

spent at $T_2$. For a linear ramp of duration $t_r$, let $s$ be the time remaining before its end, so that $T_2-T=(T_2-T_1)s/t_r$. Most emission occurs near the end, where $1/T-1/T_2\simeq(T_2-T)/T_2^2$. Extending the rapidly decaying integral to infinity gives

$$
t_{\rm eq}\simeq\int_0^\infty
\exp\left[-\frac{E(T_2-T_1)s}{kT_2^2t_r}\right]ds
=t_r\frac{kT_2^2}{E(T_2-T_1)} .
$$

For a 1 s ramp this estimate is 115 ms, while the full integral gives 107 ms. The estimate is too high mainly because the exact difference $1/T-1/T_2=(T_2-T)/(TT_2)$ is larger than the approximate one when $T<T_2$. Extending the integral to infinity adds only about 0.02 ms.

Since 107 ms is about five emission times, the charge left when the device reaches 450 K is $e^{-107.0/21.54}=0.0070$, or 0.7 %. For a single barrier, the recovery you want to time is nearly over before the clock starts, although the small remainder still decays with the same emission time. With the Gaussian spread above, about 23 % of the charge survives the same ramp. Stressing and recovering at 450 K avoids the ramp, but the trap filling may then differ from that of the cold run. For the ramp to count as no more than a tenth of $t_2$, it must last no longer than about 20 ms.

### What this says about a real MOSFET

The 300 K and 450 K temperatures are reasonable for a SiC power device, with 450 K near the upper end of ordinary operation. The assumption most open to doubt is the single attempt time, since traps in a real oxide can lie at different depths. Among the effects estimated here, tunnelling from 1 nm makes the largest change, lengthening the hot recovery by a factor of about 38 when only the tunnelling exponential is kept. The temperature-dependent prefactor and barrier act in the other direction.

I would therefore use 22 ms as the answer for the stated model. For a particular device, measure recovery at several temperatures, so that the barrier and the attempt time can both be fitted. If only the depths are spread, the time to a fixed recovered fraction is a constant times $e^{E/kT}$, so the fit returns the true barrier and only the fitted attempt time depends on the fraction chosen. If the barriers are spread, the fitted barrier depends on the fraction, and the pair can also shift with the temperature range, slightly for a Gaussian spread of barriers alone and more when depths are spread as well. Even then, a barrier that varies linearly with temperature cannot be separated from the prefactor: writing $E=E_0-\alpha T$ gives $\tau=\tau_0e^{-\alpha/k}e^{E_0/kT}$, which has the same form as a constant barrier with a different attempt time. The main values used above are collected in the numerical output below.

## Table of computed values

```
attempt time: 1.0e-13 s
recovery time at 300 K: 10000 s
ratio t1/tau0: 1.000e+17
natural log of t1/tau0: 39.1439
temperature ratio T1/T2: 0.66667
thermal energy at 300 K: 0.025852 eV
thermal energy at 450 K: 0.038778 eV
barrier: 1.0119 eV
barrier converted: 0.037188 hartree
emission time at 300 K: 10000 s
emission time at 350 K: 37.276 s
emission time at 400 K: 0.56234 s
emission time at 450 K: 0.021544 s
MAIN RESULT, recovery time at 450 K: 21.54 ms
same from integrated rate equation: 21.54 ms
speed-up t1/t2: 4.642e+05
90 % recovery in 10000 s at 300 K, at 450 K: 28.45 ms
flat spread of barriers, at 450 K: 17.77 ms
Gaussian spread, standard deviation: 0.10 eV
Gaussian spread, recovered fraction: 0.554
Gaussian spread, at 450 K: 18.63 ms
band offset (rough): 2.7 eV
oxide tunnelling mass (rough): 0.42 electron masses
decay constant kappa: 5.456 1/nm
depth 0.5 nm: attempt time multiplied by 234
depth 0.5 nm: inferred barrier 0.871 eV
depth 0.5 nm: recovery time at 450 K 132.8 ms
depth 1.0 nm: attempt time multiplied by 5.48e+04
depth 1.0 nm: inferred barrier 0.730 eV
depth 1.0 nm: recovery time at 450 K 818.3 ms
attempt time as T^-2, at 450 K: 9.58 ms
gap narrowing slope (rough): 3.0e-04 eV/K
barrier lowering by gap narrowing: 0.045 eV
with that lowering, at 450 K: 6.75 ms
oxide field difference between runs: 0.1 MV/cm
barrier change at 1 nm depth: 0.010 eV
time factor from that field difference: 1.294
Fermi level below conduction band: 1.6 eV
recapture to emission ratio at 450 K: 2.59e-07
relative change of time per kelvin at 450 K: -0.0580 1/K
recovery time at 445 K: 28.89 ms
heating ramp 300 to 450 K: 1.0 s
ramp counts as time at 450 K: 107.0 ms
leading-order ramp formula: 115.0 ms
charge left at end of ramp: 0.0070
ramp that counts as a tenth of t2: 20.1 ms
```
